# Transconductance and Mobility in Transistors with a Gate-Dependent Mobility: test program

```python
# RESULT UNDER TEST
# A thin-film transistor has drift mobility mu(v) = mu_ref*(v/v_ref)**gamma,
# where v is the LOCAL gate overdrive (magnitude, V) along the channel.
# Transconductance in the linear regime then reports (1+gamma)*mu, and the
# slope of sqrt(current) in saturation reports (1+gamma/2)*mu(source end).
# The current is computed by demanding equal current in every channel cell.
# Symbols: W, L channel width and length (cm); C gate capacitance (F/cm^2);
# VT threshold (V); VG gate voltage (V); VD drain voltage (V); T0 trap-tail
# temperature (K); T lattice temperature (K). Voltages are magnitudes.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

q = const.e
kB_eV = const.k / const.e
eps0_cm = const.epsilon_0 / 100.0            # F/cm

# Round model parameters, rough regime of polymer transistors
W, L = 0.1, 0.01                             # cm
d_ins, eps_ins = 300e-7, 4.0                 # cm, relative permittivity
VT, VG, VD = 5.0, 25.0, 1.0                  # V
mu_ref, v_ref = 0.1, 20.0                    # cm^2/Vs, V
T, T0 = 300.0, 480.0                         # K
gamma_ex = T0 / T - 1.0
C = eps_ins * eps0_cm / d_ins
v_ex = VG - VT


def channel_flow(v_source, v_drain, gamma, cells=400):
    """Common flow through cells whose conductivity is v**(1+gamma)."""
    m = 1.0 + gamma

    def source_reached(flow):
        v = v_drain
        piece = flow / cells
        widest = 1.001 * (piece * 2.0**m) ** (1.0 / (m + 1.0))
        for _ in range(cells):
            start = v
            v = brentq(lambda u: (u - start) * (0.5 * (u + start))**m - piece,
                       start, start + widest, xtol=1e-13)
        return v - v_source

    top = (v_source - v_drain) * v_source**m
    return brentq(source_reached, 0.1 * top, 1.001 * top,
                  xtol=1e-11, rtol=1e-13)


def current(v, vd, gamma, cells=400):
    """Drain current (A) at source overdrive v and drain voltage vd."""
    scale = W / L * C * mu_ref / v_ref**gamma
    return scale * channel_flow(v, max(v - vd, 0.0), gamma, cells)


def mu_true(v, gamma):
    return mu_ref * (v / v_ref)**gamma


def mu_from_gm(v, vd, gamma, h=0.1):
    gm = (current(v + h, vd, gamma) - current(v - h, vd, gamma)) / (2 * h)
    return gm * L / (W * C * vd)


def mu_from_root(i_plus, i_minus, h):
    slope = (np.sqrt(i_plus) - np.sqrt(i_minus)) / (2 * h)
    return 2 * L / (W * C) * slope**2


def mu_from_sat(v, gamma, h=0.1, cells=400):
    return mu_from_root(current(v + h, 2 * v, gamma, cells),
                        current(v - h, 2 * v, gamma, cells), h)


print("INPUTS (round, rough polymer-transistor regime)")
print(f"W = {W*1e4:.0f} um, L = {L*1e4:.0f} um")
print(f"insulator: {d_ins*1e7:.0f} nm, permittivity {eps_ins:.1f}")
print(f"VT = {VT:.1f} V, VG = {VG:.1f} V, linear VD = {VD:.1f} V")
print(f"true mobility {mu_ref:.3f} cm2/Vs at overdrive {v_ref:.1f} V")
print(f"T = {T:.0f} K, T0 = {T0:.0f} K, gamma = {gamma_ex:.3f}")
print(f"gate capacitance = {C*1e9:.2f} nF/cm2")
print(f"sheet hole density = {C*v_ex/q:.3e} cm^-2")

# Both factors, for several exponents
print("FACTORS apparent/true: linear (VD=0.1 V), saturation")
for g in (-0.3, 0.0, 0.3, 0.6, 1.0):
    f_lin = mu_from_gm(v_ex, 0.1, g) / mu_true(v_ex, g)
    f_sat = mu_from_sat(v_ex, g) / mu_true(v_ex, g)
    assert abs(f_lin / (1 + g) - 1) < 5e-3   # finite drain voltage
    assert abs(f_sat / (1 + g / 2) - 1) < 2e-3  # finite cell size
    print(f"gamma = {g:5.2f}: linear {f_lin:.4f}, saturation {f_sat:.4f}")

# Worked example
g = gamma_ex
i_lin = current(v_ex, VD, g)
i_sat = current(v_ex, 2 * v_ex, g)
lin_formula = (W / L * C * mu_ref / v_ref**g / (g + 2)
               * (v_ex**(g + 2) - (v_ex - VD)**(g + 2)))
sat_formula = W / L * C * mu_ref / v_ref**g * v_ex**(g + 2) / (g + 2)
assert abs(i_lin / lin_formula - 1) < 1e-4
assert abs(i_sat / sat_formula - 1) < 2e-3
m_lin = mu_from_gm(v_ex, VD, g)
m_sat = mu_from_sat(v_ex, g)
assert abs(m_lin / ((1 + g) * mu_true(v_ex - VD / 2, g)) - 1) < 1e-3
m_square = 2 * L * i_sat / (W * C * v_ex**2)
assert abs(m_square * (1 + g / 2) / mu_ref - 1) < 2e-3
refine = mu_from_sat(v_ex, g, cells=800) / m_sat - 1
assert abs(refine) < 1e-3
print("EXAMPLE at VG = 25 V")
print(f"linear current = {i_lin*1e6:.4f} uA")
print(f"saturation current = {i_sat*1e6:.4f} uA")
print(f"mobility from linear gm = {m_lin:.4f} cm2/Vs")
print(f"mobility from saturation root slope = {m_sat:.4f} cm2/Vs")
print(f"mobility from square-law current = {m_square:.4f} cm2/Vs")
print(f"shift of root-slope mobility, 400 to 800 cells = {100*refine:.4f} %")

# Contrast: the whole channel is given the mobility of the source end
h = 0.1
uniform = [W / L * C * mu_true(v_ex + s, g) * channel_flow(v_ex + s, 0.0, 0.0)
           for s in (h, -h)]
f_uniform = mu_from_root(uniform[0], uniform[1], h) / mu_ref
assert abs(f_uniform / (1 + g / 2)**2 - 1) < 2e-3
print(f"root-slope factor if mobility were uniform = {f_uniform:.4f}")

# Sweep: apparent straightness, false thresholds, and correct extraction
gate = np.arange(14.0, 26.5, 1.0)
sweep_lin = np.array([current(x - VT, VD, g) for x in gate])
sweep_sat = np.array([current(x - VT, 100.0, g) for x in gate])
inner = gate[1:-1]
gm_lin = (sweep_lin[2:] - sweep_lin[:-2]) / 2.0
gm_sat = (sweep_sat[2:] - sweep_sat[:-2]) / 2.0
root = np.sqrt(sweep_sat[1:-1])
fit = np.polyfit(inner, root, 1)
resid = root - np.polyval(fit, inner)
r2 = 1 - np.sum(resid**2) / np.sum((root - root.mean())**2)
mu_fit = 2 * L / (W * C) * fit[0]**2
v_mid = inner.mean() - VT
assert r2 > 0.998
assert abs(mu_fit / mu_true(v_mid, g) / (1 + g / 2) - 1) < 0.02
print(f"STRAIGHT-LINE FIT of root current, VG {inner[0]:.0f}-{inner[-1]:.0f} V")
print(f"R squared = {r2:.5f}, false threshold = {-fit[1]/fit[0]:.3f} V")
print(f"fitted mobility = {mu_fit:.4f} cm2/Vs")
print(f"true mobility at window centre = {mu_true(v_mid, g):.4f} cm2/Vs")

slope_lin = m_lin * W * C * VD / L
vt_lin = VG - i_lin / slope_lin
slope_root = np.sqrt(m_sat * W * C / (2 * L))
vt_sat = VG - np.sqrt(i_sat) / slope_root
assert abs(vt_lin - (VT + v_ex * g / (1 + g))) < 0.5 * VD
assert abs(vt_sat - (VT + v_ex * g / (2 + g))) < 0.02
print(f"tangent threshold at 25 V, linear = {vt_lin:.3f} V")
print(f"tangent threshold at 25 V, saturation = {vt_sat:.3f} V")

s1, b1 = np.polyfit(inner, sweep_lin[1:-1] / gm_lin, 1)
s2, b2 = np.polyfit(inner, sweep_sat[1:-1] / gm_sat, 1)
fixed_lin, fixed_sat = s1 * m_lin, 2 * s2 * m_sat
assert abs(1 / s1 - 1 - g) < 0.01 and abs(1 / s2 - 2 - g) < 0.01
assert abs(-b1 / s1 - VT - VD / 2) < 0.05 and abs(-b2 / s2 - VT) < 0.05
assert abs(fixed_lin / mu_true(v_ex - VD / 2, g) - 1) < 0.01
assert abs(fixed_sat / mu_ref - 1) < 0.01
print("CURE: straight line of I/gm against VG")
print(f"linear: slope {s1:.4f}, gamma {1/s1-1:.4f}, intercept {-b1/s1:.3f} V")
print(f"saturation: slope {s2:.4f}, gamma {1/s2-2:.4f}, "
      f"intercept {-b2/s2:.3f} V")
print(f"corrected mobility, linear = {fixed_lin:.4f} cm2/Vs")
print(f"corrected mobility, saturation = {fixed_sat:.4f} cm2/Vs")

# Exponential trap tail with Fermi occupation; no power law is assumed
N_tail, N_band, mu_free = 1e14, 1e14, 4.0    # cm^-2, cm^-2, cm^2/Vs


def hole_sheets(depth, temp=T):
    """Free and total hole density, Fermi level 'depth' eV inside the tail."""
    kt, kt0 = kB_eV * temp, kB_eV * T0
    trapped = N_tail * quad(
        lambda z: np.exp(-z) / (1 + np.exp((depth - z * kt0) / kt)),
        0, 40, points=[depth / kt0], epsabs=1e-14, epsrel=1e-10, limit=200)[0]
    free = N_band * np.exp(-depth / kt)
    return free, free + trapped


print("TRAP TAIL: states 1e14 cm^-2 in tail and band each"
      if N_tail == N_band == 1e14 else "TRAP TAIL")
print(f"free-hole mobility = {mu_free:.1f} cm2/Vs")
deviation = []
for v in (2.0, 20.0):
    depth = brentq(lambda e: hole_sheets(e)[1] - C * v / q, 0.05, 0.6)
    free, total = hole_sheets(depth)
    step = 5e-4
    f_up, t_up = hole_sheets(depth + step)
    f_dn, t_dn = hole_sheets(depth - step)
    ratio = (f_up - f_dn) / (t_up - t_dn) / (free / total)
    deviation.append(abs(ratio / (T0 / T) - 1))
    print(f"v = {v:4.1f} V: depth {depth:.4f} eV, average mobility "
          f"{mu_free*free/total:.4f} cm2/Vs, gm factor {ratio:.4f}")
assert deviation[1] < 0.02 and deviation[0] < 0.5 * deviation[1]
occupancy = free / N_band

# Sizes of neglected effects for these numbers
Rc = 5e3 / W                                 # rough 5 kOhm cm contacts


def with_contacts(v):
    return VD / (VD / current(v, VD, g) + Rc)


gm_plain = (current(v_ex + h, VD, g) - current(v_ex - h, VD, g)) / (2 * h)
gm_contact = (with_contacts(v_ex + h) - with_contacts(v_ex - h)) / (2 * h)
drift = 0.5 / VG                             # rough 0.5 V drift in the sweep
gm_drift = (current(v_ex + h * (1 - drift), VD, g)
            - current(v_ex - h * (1 - drift), VD, g)) / (2 * h)
field = VG / d_ins                           # V/cm
barrier, mass = 3.0, 0.5                     # rough, eV and electron masses
wkb = (4 * np.sqrt(2 * mass * const.m_e) * (barrier * q)**1.5
       / (3 * const.hbar * q * field * 100))
assert abs(gm_contact / gm_plain - 1) < 0.05 and wkb > 50
print("NEGLECTED EFFECTS (rough inputs)")
print(f"contacts 5 kOhm cm: gm change = {100*(gm_contact/gm_plain-1):.2f} %")
print(f"threshold drift 0.5 V in sweep, at fixed overdrive: gm change = "
      f"{100*(gm_drift/gm_plain-1):.2f} %")
print(f"insulator field = {field/1e6:.3f} MV/cm (rough breakdown 10)")
print(f"tunnelling exponent, 3 eV barrier, mass 0.5 = {wkb:.0f}")
print(f"free-hole band occupancy = {occupancy:.2e}")
print(f"diffusion, kT/(q v) = {100*kB_eV*T/v_ex:.2f} %")
print(f"surface potential, kT0/(q v) = {100*kB_eV*T0/v_ex:.2f} %")
print(f"pinch-off length scale, insulator/L = {100*d_ins/L:.2f} %")
print(f"charge depth scale (permittivity 3) = "
      f"{3*eps0_cm*kB_eV*T0/(C*v_ex)*1e7:.2f} nm")
print(f"mean lateral drop per nm = {v_ex/L*1e-7*1e3:.2f} mV, "
      f"kT/q = {kB_eV*T*1e3:.2f} mV")
print(f"gamma at 330 K = {T0/330.0-1:.3f}")
print("all tests passed")
```

Output:

```
INPUTS (round, rough polymer-transistor regime)
W = 1000 um, L = 100 um
insulator: 300 nm, permittivity 4.0
VT = 5.0 V, VG = 25.0 V, linear VD = 1.0 V
true mobility 0.100 cm2/Vs at overdrive 20.0 V
T = 300 K, T0 = 480 K, gamma = 0.600
gate capacitance = 11.81 nF/cm2
sheet hole density = 1.474e+12 cm^-2
FACTORS apparent/true: linear (VD=0.1 V), saturation
gamma = -0.30: linear 0.7005, saturation 0.8501
gamma =  0.00: linear 1.0000, saturation 1.0000
gamma =  0.30: linear 1.2990, saturation 1.1498
gamma =  0.60: linear 1.5976, saturation 1.2994
gamma =  1.00: linear 1.9950, saturation 1.4987
EXAMPLE at VG = 25 V
linear current = 0.2268 uA
saturation current = 1.8155 uA
mobility from linear gm = 0.1576 cm2/Vs
mobility from saturation root slope = 0.1299 cm2/Vs
mobility from square-law current = 0.0769 cm2/Vs
shift of root-slope mobility, 400 to 800 cells = 0.0214 %
root-slope factor if mobility were uniform = 1.6900
STRAIGHT-LINE FIT of root current, VG 15-25 V
R squared = 0.99920, false threshold = 8.328 V
fitted mobility = 0.1087 cm2/Vs
true mobility at window centre = 0.0841 cm2/Vs
tangent threshold at 25 V, linear = 12.811 V
tangent threshold at 25 V, saturation = 9.615 V
CURE: straight line of I/gm against VG
linear: slope 0.6247, gamma 0.6008, intercept 5.487 V
saturation: slope 0.3849, gamma 0.5980, intercept 5.023 V
corrected mobility, linear = 0.0984 cm2/Vs
corrected mobility, saturation = 0.1000 cm2/Vs
TRAP TAIL: states 1e14 cm^-2 in tail and band each
free-hole mobility = 4.0 cm2/Vs
v =  2.0 V: depth 0.3007 eV, average mobility 0.0241 cm2/Vs, gm factor 1.6039
v = 20.0 V: depth 0.2050 eV, average mobility 0.0978 cm2/Vs, gm factor 1.6159
NEGLECTED EFFECTS (rough inputs)
contacts 5 kOhm cm: gm change = -2.23 %
threshold drift 0.5 V in sweep, at fixed overdrive: gm change = -2.00 %
insulator field = 0.833 MV/cm (rough breakdown 10)
tunnelling exponent, 3 eV barrier, mass 0.5 = 301
free-hole band occupancy = 3.60e-04
diffusion, kT/(q v) = 0.13 %
surface potential, kT0/(q v) = 0.21 %
pinch-off length scale, insulator/L = 0.30 %
charge depth scale (permittivity 3) = 0.47 nm
mean lateral drop per nm = 0.20 mV, kT/q = 25.85 mV
gamma at 330 K = 0.455
all tests passed
```
